Cubic and Hexagonal Bilayers in 4H and 6H Silicon Carbide

PROBLEM

Silicon carbide occurs in many crystal forms that share the same layers and differ in the order in which these are stacked. Such forms are called polytypes. The repeating unit of the stack is a bilayer: a plane of carbon atoms with a plane of silicon atoms closely above it.

Seen from above, the Si atoms of a bilayer form a triangular lattice, which can occupy one of three lateral positions, called A, B and C. Each bilayer is named by the position of its Si atoms. Adjacent bilayers have different letters. The stack is read from bottom to top, and the given word is repeated without end.

A bilayer is called hexagonal, h, if the bilayers directly below and above it have the same letter. It is called cubic, c, if those two letters differ. With N_h and N_c the numbers of the two kinds in one period, the hexagonality is

H = N_h / (N_h + N_c).

(a) Classify each bilayer of 4H SiC, whose stacking is ABCB, and show that H = 1/2.

(b) Do the same for 6H SiC, whose stacking is ABCACB, and show that H = 1/3.

(c) Check both results by a second count that uses the directions of the steps from letter to letter.

(d) Find what distinguishes an h bilayer from a c bilayer in the arrangement of the atoms. Assume ideal tetrahedral bonds of length b.

(e) Does the number of bilayers in the period fix H? Does H fix the polytype?

(f) Lanthanum has a double-hexagonal close-packed form, in which single layers of atoms follow the order ABAC. Classify its layers and find how the two classes show up among the twelve nearest neighbours of an atom.


SOLUTION

The rule and the ends of the word

Number the bilayers i = 1, 2, ..., n from bottom to top, and let X_i be the letter of bilayer i. Since the word repeats,

X_(i+n) = X_i.

The bilayer below the first one is therefore the last one of the preceding period, and the bilayer above the last one is the first one of the next period:

X_0 = X_n, X_(n+1) = X_1.

The classification reads

bilayer i is h if X_(i−1) = X_(i+1),
bilayer i is c if X_(i−1) ≠ X_(i+1).

Every bilayer falls into one of the two classes. The letter X_i itself does not enter the comparison, apart from the requirement that both neighbours differ from it. Around an A bilayer, for example, the neighbours can be B and B or C and C, which gives h, or B and C in either order, which gives c.


(a) The stack ABCB

Write each bilayer in parentheses between its lower and its upper neighbour. The continued stack is ... B | A B C B | A ..., so that

bilayer 1: B(A)B, equal neighbours, h
bilayer 2: A(B)C, different neighbours, c
bilayer 3: B(C)B, equal neighbours, h
bilayer 4: C(B)A, different neighbours, c

The class sequence is h c h c. Hence N_h = 2, N_c = 2 and

H(4H) = 2/(2 + 2) = 1/2.

The two B bilayers are both cubic, although their neighbours appear in opposite order: A below and C above in one case, C below and A above in the other. The rule asks whether the neighbours are equal, not which of them comes first.


(b) The stack ABCACB

The continued stack is ... B | A B C A C B | A ..., and the six bilayers are

bilayer 1: B(A)B, equal neighbours, h
bilayer 2: A(B)C, different neighbours, c
bilayer 3: B(C)A, different neighbours, c
bilayer 4: C(A)C, equal neighbours, h
bilayer 5: A(C)B, different neighbours, c
bilayer 6: C(B)A, different neighbours, c

The class sequence is h c c h c c. Hence N_h = 2, N_c = 4 and

H(6H) = 2/(2 + 4) = 1/3.

Comparison with part (a) shows that a letter has no class of its own. The C bilayer of 4H is hexagonal, while both C bilayers of 6H are cubic.

The ends of the word matter in this count. Suppose that a finite 6H crystal consists of m copies of the word ABCACB, starting at its first letter, and that its lowest and highest bilayers are left out because each lacks a neighbour. The lowest is an h bilayer and the highest a c bilayer. There remain 2m − 1 hexagonal bilayers among 6m − 2, so the fraction is

(2m − 1)/(6m − 2).

For m = 1 this is 1/4. For large m it tends to 2/6 = 1/3. The hexagonality is thus a property of the periodic stack, and a thick crystal approaches it. In 4H the same omission gives (2m − 1)/(4m − 2) = 1/2 for every m, because one bilayer of each class is lost.


(c) Counting changes of direction

Arrange the letters in the cycle A → B → C → A. Mark a step from one bilayer to the next with + if it follows this cycle and with − if it goes against it. With the values A = 0, B = 1, C = 2, a + step adds 1 and a − step subtracts 1, where numbers that differ by a multiple of 3 mean the same letter.

Let s_(i−1) be the step from bilayer i − 1 to bilayer i, and s_i the step from bilayer i to bilayer i + 1. Adding the two steps gives

X_(i+1) − X_(i−1) = s_(i−1) + s_i (up to multiples of 3).

If the signs are opposite, the sum is 0 and the two neighbours have the same letter. If the signs are equal, the sum is +2 or −2. Neither is a multiple of 3, so the letters differ. Therefore

bilayer i is h if the sign changes at i, and c if it does not.

For 4H the steps are A→B (+), B→C (+), C→B (−) and B→A (−), where the last step leads into the next period:

4H: + + − −

The sign changes once inside the word, at the C bilayer, and once where the word joins its repetition, at the A bilayer. This gives two h bilayers out of four, as in (a).

For 6H the steps are A→B (+), B→C (+), C→A (+), A→C (−), C→B (−) and B→A (−):

6H: + + + − − −

Again there are two changes, now at the two A bilayers. This gives two h bilayers out of six, as in (b).

Both polytypes belong to one family: k steps forward followed by k steps back. The period is n = 2k, the stack closes because the steps add up to zero, and there are two changes of sign per period. Hence

H = 2/(2k) = 1/k.

The case k = 1 is the stack AB, called 2H, in which every bilayer is hexagonal and H = 1. The cases k = 2 and k = 3 are 4H and 6H. As k grows, H tends to 0. The crystal then consists of thick slabs in which the sign stays the same, separated by single h bilayers. Within a slab the order is that of 3C, the stack ABC, which has steps + + + and no change of sign, so that H = 0.

The step signs also explain why the class sequences repeat after half a period. A rotation by 180° about a vertical axis through a site of one letter carries the sites of that letter into each other and exchanges the sites of the other two letters. It therefore turns every + into − and every − into +. In 4H a shift by two bilayers also exchanges + and −, and in 6H a shift by three does so. The shift combined with the rotation leaves the crystal unchanged if the axis is placed through a B site in 4H and through an A site in 6H. In 4H, for example, exchanging A and C turns ABCB into CBAB, and the shift by two bilayers restores ABCB. Bilayers half a period apart thus have equivalent surroundings, and the classes need to be written only once for each half: h c for 4H and h c c for 6H.

The two c bilayers in h c c are not equivalent to each other. Going upwards, the first has an h bilayer below it and a c bilayer above it, and the second has the reverse. Up and down are different directions in SiC, because each bilayer has its Si plane on top. A foreign atom on a Si site can therefore find two kinds of surroundings in 4H and three in 6H: one hexagonal and two cubic.


(d) What the classes mean for the atoms

Take a Si atom of bilayer i and place it at height 0. It has four C neighbours. One lies vertically above it at height b and belongs to the C plane of the next bilayer. The other three lie below it, in the C plane of its own bilayer.

In an ideal tetrahedron the angle between two bonds has the cosine −1/3. Each of the three lower bonds therefore has a downward component b/3, and its horizontal component is

r = b √(1 − 1/9) = b √(8/9) = (2√2/3) b.

The C atom at the upper end of the vertical bond also has four neighbours: the Si atom just considered and three Si atoms of bilayer i + 1. By the same geometry these three lie b/3 higher than the C atom, at height b + b/3 = 4b/3, and at the horizontal distance r from the bond axis.

The lateral positions follow from the letters. The three upper Si atoms lie on sites X_(i+1). The three lower C atoms lie on sites X_(i−1), since each of them stands vertically above a Si atom of bilayer i − 1. The heights confirm this: the Si plane of bilayer i − 1 is at −4b/3, and a vertical bond of length b leads from there to −b/3.

Around a vertical axis through a site X_i, the nearest sites of the other two letters lie in six directions, 60° apart, with the letters alternating. Two cases follow.

If X_(i−1) = X_(i+1), the lower and the upper three atoms point in the same three directions. The twist between them is 0°, and the bonds are called eclipsed. Each upper Si atom then stands vertically above a lower C atom, at the distance

d_h = 4b/3 + b/3 = 5b/3 = 1.6667 b.

If X_(i−1) ≠ X_(i+1), the upper directions lie midway between the lower ones. The twist is 60°, and the bonds are called staggered. Two points on a circle of radius r that are 60° apart are separated by r, because they form an equilateral triangle with the centre. The closest distance between a lower C atom and an upper Si atom is then

d_c = √[(5b/3)² + r²]
    = b √(25/9 + 8/9)
    = (√33/3) b
    = 1.9149 b.

An h bilayer is thus one whose Si atoms carry an upward vertical bond with eclipsed surroundings. For a c bilayer the surroundings are staggered. The four nearest neighbours of an atom are arranged alike in both cases. The difference begins with atoms that are not directly bonded, where the closest Si–C pair across the vertical bond is shorter in the h case by

(1.9149 − 1.6667)/1.9149 = 0.13,

that is, by 13% of the staggered distance. This short pair joins a C atom of the h bilayer to a Si atom of the bilayer above it. The Si atoms that have a C atom at 5b/3 are therefore those directly above an h bilayer. In 4H and 6H these belong to c bilayers: bilayers 2 and 4 in 4H, and bilayers 2 and 5 in 6H. In 4H half of the vertical bonds are eclipsed, and in 6H one third are.

These distances hold for ideal tetrahedra. In a real polytype the bond lengths and angles may deviate slightly, which changes the distances but not the letters, and so not H. The numerical output lists the twist and the distance for every bilayer of both polytypes. They were obtained from atomic coordinates by searching for the bonds. The same comparison was made for all 42 closed words of two to six letters that begin with A, and the letter rule agreed with the geometry for each of their 216 bilayers.

The choice of the Si plane for naming the bilayers does not affect H. The C atoms of bilayer i lie on sites X_(i−1), so naming by carbon gives bilayer i the letter Y_i = X_(i−1). The condition Y_(i−1) = Y_(i+1) then reads X_(i−2) = X_i, which is the condition for bilayer i − 1 to be h in the silicon naming. The whole class sequence moves up by one bilayer, and the number of h bilayers in a period stays the same.


(e) Period, order and hexagonality

Let a period contain p steps + and q steps −. Then

p + q = n,

and the stack returns to its first letter only if

p − q is a multiple of 3.

For n = 4 the possible values of p − q are 4, 2, 0, −2 and −4. Of these only 0 is a multiple of 3, so p = q = 2. Placed on a ring, two plus and two minus signs can be arranged as + + − − or as + − + −. The second arrangement is the word ABAB, whose true period is two. Every stack with a true period of four is therefore of the type + + − − and has H = 1/2.

For n = 6 the possible values are 6, 4, 2, 0, −2, −4 and −6, and the multiples of 3 among them are 6, 0 and −6. The values 6 and −6 mean six equal signs. The word is then ABCABC or its reverse, with a true period of three. The value 0 means p = q = 3, and the arrangements on a ring can be sorted by their number of sign changes, which is even because the sign must return to its initial value:

two changes: + + + − − −, H = 2/6 = 1/3
four changes: + + − + − − or + + − − + −, H = 4/6 = 2/3
six changes: + − + − + −, the word ABABAB, true period two

A true period of six thus allows both 1/3 and 2/3. An example of the second value is the word ABCBCB, with steps + + − + − −. Its bilayers are

B(A)B h, A(B)C c, B(C)B h, C(B)C h, B(C)B h, C(B)A c,

which gives four h bilayers out of six. The result 1/3 in part (b) therefore rests on the order ABCACB and not on the number six alone.

Conversely, H does not fix the polytype. Consider the word ABCACBCB, with steps + + + − − + − −. It has four plus and four minus signs, so it closes. Its bilayers are

B(A)B h, A(B)C c, B(C)A c, C(A)C h, A(C)B c, C(B)C h, B(C)B h, C(B)A c.

Four of the eight are hexagonal, so H = 1/2 as in 4H. The class sequence h c c h c h h c is nevertheless different from h c h c h c h c. Hexagonality is an average over the period and does not retain the order of the classes. Two polytypes with equal H may therefore differ in properties that depend on this order.

A stacking fault, which is a local departure from the periodic order, changes the classes of the bilayers near it. The values 1/2 and 1/3 apply to the perfect stacks.


(f) Double-hexagonal lanthanum

The letters now denote single layers of atoms, and the rule is unchanged. The continued stack is ... C | A B A C | A ..., so that

layer 1: C(A)B, different neighbours, c
layer 2: A(B)A, equal neighbours, h
layer 3: B(A)C, different neighbours, c
layer 4: A(C)A, equal neighbours, h

The class sequence is c h c h, and H = 2/4 = 1/2.

This is the stacking order of 4H under other names. Start the word ABCB at its last letter, which gives BABC. Then exchange the names A and B, which gives ABAC. Neither operation affects whether two neighbours are equal, so both words must have the same hexagonality. The common order does not make the crystals alike in other respects: lanthanum has one atom where SiC has a Si–C pair, and it has twelve nearest neighbours instead of four.

These twelve neighbours show the class directly. Six lie in the atom's own layer, three in the layer below and three in the layer above. Call two neighbours an opposite pair if the central atom lies at the midpoint between them. The six neighbours in the layer form a hexagon and contribute three opposite pairs, whatever the class.

To find the partner of a neighbour in the lower layer, reverse its position vector. The height changes from below to above, and the horizontal direction turns by 180°. Since the six directions of part (d) alternate between two letters in steps of 60°, a turn by 180° is three steps and leads to the other letter. The partner exists if the upper layer has that other letter, that is, if the layers below and above differ. Hence

c layer: 3 + 3 = 6 opposite pairs,
h layer: 3 + 0 = 3 opposite pairs.

In a c layer every neighbour has an opposite partner, as in a face-centred cubic crystal. In an h layer the lower and upper neighbours have none, as in an ordinary hexagonal close-packed crystal. For the four layers of lanthanum the counts are 6, 3, 6 and 3.

The argument uses equal spacings below and above the layer, but not their size. If the spacing departs from the ideal close-packed value, the twelve neighbours split into six in the layer and six in the adjacent layers at a slightly different distance. The count was also tested with the layer spacing 3% smaller and 3% larger than the ideal value, and it did not change. No measured lattice constant of lanthanum is therefore needed for the classification.

Computed results

```
2H AB: classes hh, steps +-, h count 2 of 2, hexagonality 1
3C ABC: classes ccc, steps +++, h count 0 of 3, hexagonality 0
4H ABCB: classes hchc, steps ++--, h count 2 of 4, hexagonality 1/2
6H ABCACB: classes hcchcc, steps +++---, h count 2 of 6, hexagonality 1/3
4H bilayer 1: B(A)B h, twist 0 deg, closest cross Si-C 1.6667 b
4H bilayer 2: A(B)C c, twist 60 deg, closest cross Si-C 1.9149 b
4H bilayer 3: B(C)B h, twist 0 deg, closest cross Si-C 1.6667 b
4H bilayer 4: C(B)A c, twist 60 deg, closest cross Si-C 1.9149 b
6H bilayer 1: B(A)B h, twist 0 deg, closest cross Si-C 1.6667 b
6H bilayer 2: A(B)C c, twist 60 deg, closest cross Si-C 1.9149 b
6H bilayer 3: B(C)A c, twist 60 deg, closest cross Si-C 1.9149 b
6H bilayer 4: C(A)C h, twist 0 deg, closest cross Si-C 1.6667 b
6H bilayer 5: A(C)B c, twist 60 deg, closest cross Si-C 1.9149 b
6H bilayer 6: C(B)A c, twist 60 deg, closest cross Si-C 1.9149 b
La layer 1 (A): c, opposite neighbour pairs 6
La layer 2 (B): h, opposite neighbour pairs 3
La layer 3 (A): c, opposite neighbour pairs 6
La layer 4 (C): h, opposite neighbour pairs 3
La ABAC: hexagonality 1/2
true period 4: possible hexagonalities 1/2
true period 6: possible hexagonalities 1/3, 2/3
closed stacks compared with geometry: 42
bilayers compared with geometry: 216
```
